\section*{Why the exchange lattice sum diverges on a finite k-mesh}

\section{Question}

I am computing the exact-exchange energy of a simple insulator by a direct lattice sum. The cubic cell has edge $4$~\AA, with one orbital A at the corner (site energy $+3$~eV) and one orbital B at the body centre ($-3$~eV). Hopping of strength $0.5$~eV connects each site to its eight neighbours, and the lower band is full. Two site charges at distance $r$ interact through $\mathrm{erf}(\mu r)/r$ with $\mu=0.8$~\AA$^{-1}$.

I build the density matrix on a $4\times4\times4$ k-mesh, transform it to real space and add up all pairs closer than a cutoff $L$. The energy per cell is:

\begin{center}
\begin{tabular}{rr}
$L$ (\AA) & energy (eV)\\
8.3 & $-12.352$\\
20.3 & $-17.906$\\
40.3 & $-50.490$\\
80.3 & $-149.694$\\
160.3 & $-573.686$
\end{tabular}
\end{center}

The density matrix of an insulator decays exponentially, so I expected a short sum. Do I need a still longer cutoff, a denser mesh, or is there a bug?

\section{Answer}

There need not be a bug, and a longer cutoff makes things worse. The density matrix that decays is that of the infinite crystal. Yours comes from a finite mesh, and it repeats.

\subsection{What is being summed}

I use atomic units in the algebra. Let $\rho_{ab}(\mathbf R)$ be the density matrix of one spin between orbital $a$ in cell $0$ and orbital $b$ in cell $\mathbf R$, and let $\mathbf d_{ab}$ be the offset between the two sites inside a cell. With density-density integrals alone, as in your model, exchange is $-\tfrac12\sum|\rho|^2v$ for each spin. Two equal spins give, per cell,
\begin{equation}
E_x=-\sum_{ab}\sum_{\mathbf R}|\rho_{ab}(\mathbf R)|^2\,v(|\mathbf R+\mathbf d_{ab}|),\qquad v(r)=\frac{\mathrm{erf}(\mu r)}{r}.
\label{ex}
\end{equation}

With $N_k$ mesh points, including $\Gamma$, the matrix you actually have is
\begin{equation}
\rho_N(\mathbf R)=\frac1{N_k}\sum_{\mathbf k}e^{-i\mathbf k\cdot\mathbf R}\rho(\mathbf k),\qquad
\rho(\mathbf k)=\sum_{\mathbf R'}e^{i\mathbf k\cdot\mathbf R'}\rho(\mathbf R').
\end{equation}
Let $\mathbf T$ be a translation of the supercell that belongs to the mesh. Every mesh point obeys $e^{-i\mathbf k\cdot\mathbf T}=1$, so $\rho_N(\mathbf R+\mathbf T)=\rho_N(\mathbf R)$. Inserting the second formula into the first, the sum over $\mathbf k$ of $e^{i\mathbf k\cdot(\mathbf R'-\mathbf R)}$ equals $N_k$ if $\mathbf R'-\mathbf R$ is a supercell translation and zero otherwise. Hence
\begin{equation}
\rho_N(\mathbf R)=\sum_{\mathbf T}\rho(\mathbf R+\mathbf T).
\label{fold}
\end{equation}
The mesh matrix is the decaying one, folded and repeated without end.

\subsection{How fast the sum diverges}

First count what sits in one supercell (SC). The bands are either full or empty, so $\rho(\mathbf k)$ is a Hermitian projector. Therefore
\begin{align}
\sum_b\sum_{\mathbf R\in\mathrm{SC}}|\rho_{N,ab}(\mathbf R)|^2
&=\frac1{N_k^2}\sum_{\mathbf k\mathbf k'}\sum_b\rho_{ab}(\mathbf k)\rho_{ab}^*(\mathbf k')\sum_{\mathbf R\in\mathrm{SC}}e^{-i(\mathbf k-\mathbf k')\cdot\mathbf R}\nonumber\\
&=\frac1{N_k}\sum_{\mathbf k}[\rho(\mathbf k)\rho(\mathbf k)]_{aa}
=\frac1{N_k}\sum_{\mathbf k}\rho_{aa}(\mathbf k).
\end{align}
The sum over $\mathbf R$ gave $N_k\delta_{\mathbf k\mathbf k'}$. Summing over $a$ gives $N_e/2$, where $N_e$ is the number of electrons per cell, here two. Each supercell thus contains a complete copy of the exchange hole.

Now take one pair with separation $\mathbf s=\mathbf R+\mathbf d_{ab}$. Its copies lie at $\mathbf s+\mathbf T$, one per supercell volume $V$. The number of copies within radius $r$ is $n(r)=4\pi r^3/(3V)+O(r^2)$, the correction coming from the surface of the sphere. Beyond a fixed radius $r_0$, summation by parts gives
\begin{align}
\sum_{r_0<|\mathbf s+\mathbf T|<L}\frac1{|\mathbf s+\mathbf T|}
&=\frac{n(L)}L-\frac{n(r_0)}{r_0}+\int_{r_0}^{L}\frac{n(r)}{r^2}\,dr\nonumber\\
&=\frac{4\pi L^2}{3V}+\frac{2\pi L^2}{3V}+O(L)=\frac{2\pi L^2}{V}+O(L).
\end{align}
Replacing $1/r$ by $\mathrm{erf}(\mu r)/r$ changes this by a convergent amount, because the difference $\mathrm{erfc}(\mu r)/r$ is short-ranged. Weighting with the hole count,
\begin{equation}
E_x(L)=-\frac{N_e}2\,\frac{2\pi L^2}{V}+O(L)=-\frac{\pi N_eL^2}{V}+O(L).
\label{div}
\end{equation}

Your supercell edge is $4\times4=16$~\AA, so $V=4096$~\AA$^3$. With $e^2/(4\pi\epsilon_0)=14.3996$~eV\,\AA, the predicted coefficient of $L^2$ is
\begin{equation}
-\frac{2\pi\times14.3996}{4096}=-0.02209\ \text{eV/\AA}^2 .
\end{equation}
Your last two entries give $-(573.686-149.694)/(160.3^2-80.3^2)=-0.0220$~eV/\AA$^2$. A straight-line fit in $L^2$ through many large cutoffs, which averages out the arrival of separate shells, also gives $-0.0220$. On a $2\times2\times2$ mesh the fit gives $-0.1768$ against a predicted $-0.1767$. A denser mesh weakens the growth as $1/N_k$, but at any finite $N_k$ it remains.

The argument does not depend on the site model. For real orbitals, the one-spin density matrix $\gamma_N(\mathbf r,\mathbf r')$ has the same supercell periodicity in $\mathbf r'$. Idempotency gives $\int_{\mathrm{SC}}|\gamma_N(\mathbf r,\mathbf r')|^2d\mathbf r'=\gamma_N(\mathbf r,\mathbf r)$, and integrating over one cell gives $N_e/2$ again.

Dimension does matter. For a chain with supercell length $\ell$ there are $2\,dr/\ell$ copies between $r$ and $r+dr$, so the energy drifts as $-(N_e/\ell)\ln L$. This is slow enough to look like poor convergence, but it is still a divergence.

\subsection{The bands suffer too}

The exchange matrix is $K_{ab}(\mathbf k)=-\sum_{\mathbf R}e^{i\mathbf k\cdot\mathbf R}\rho_{N,ab}(\mathbf R)\,v(|\mathbf R+\mathbf d_{ab}|)$. At a mesh point the phase has the supercell period as well, and $\sum_{\mathbf R\in\mathrm{SC}}e^{i\mathbf k\cdot\mathbf R}\rho_N(\mathbf R)=\rho(\mathbf k)$. The same counting then gives
\begin{equation}
K(\mathbf k)=-\rho(\mathbf k)\,\frac{2\pi L^2}{V}+O(L).
\end{equation}
An occupied state has $\rho(\mathbf k)=1$ and sinks as $L^2$. An empty state has $\rho(\mathbf k)=0$ and no $L^2$ term, so the gap opens without limit. For your mesh at $\Gamma$, the fitted slopes are $-0.0220$~eV/\AA$^2$ for the occupied level and $0.00001$~eV/\AA$^2$ for the empty one.

\subsection{Where your expectation does hold}

The expectation is right if the mesh is made infinitely dense before the cutoff grows. In your model the bands are $\pm\sqrt{\Delta^2+|f(\mathbf k)|^2}$, with $\Delta=3$~eV and $f$ the hopping sum, so the gap is at least $6$~eV. The projector is then analytic in a strip around real $\mathbf k$. Shifting the integration path by an imaginary amount inside that strip produces a factor $e^{-\kappa r}$, and the infinite-crystal sum converges.

A dense finite mesh shows the same value as a plateau, for cutoffs larger than the hole but short of its first copy. On a $24\times24\times24$ mesh, with supercell edge $96$~\AA, the direct sum to $40$~\AA\ gives $-12.3472$~eV. This agrees with the value obtained by keeping one copy of every pair on that mesh, which I use as the reference below. It is the dense-mesh value for fixed orbitals of this model, not a self-consistent energy. Your first entry, $-12.352$~eV, was already within $0.005$~eV of it; the longer sums added false copies.

\subsection{Two truncations that work}

\textbf{Truncate the density matrix.} Keep each pair once, at its shortest distance:
\begin{equation}
E_x^{\mathrm{min}}=-\sum_{ab}\sum_{\mathbf R\in\mathrm{SC}}|\rho_{N,ab}(\mathbf R)|^2\,v(r_{\min}),\qquad
r_{\min}=\min_{\mathbf T}|\mathbf R+\mathbf d_{ab}+\mathbf T|.
\end{equation}
If several copies are equally near, they share the same $v$, so the choice among them is immaterial. What remains is the folding error. By Eq.~(\ref{fold}), $|\rho_N|^2$ contains cross terms between a pair at $\mathbf s$ and its copy at $\mathbf s+\mathbf T$. If $|\rho|\le Ce^{-\kappa r}$, such a product is at most $C^2e^{-\kappa(|\mathbf s|+|\mathbf s+\mathbf T|)}\le C^2e^{-\kappa\ell}$ by the triangle inequality, where $\ell$ is now the edge of the cubic supercell and $|\mathbf T|\ge\ell$. The squares $|\rho(\mathbf s+\mathbf T)|^2$ of the farther copies are counted too, but at the distance $r_{\min}$ instead of their own. If $\mathbf s$ is the shortest separation, the same inequality gives $|\mathbf s+\mathbf T|\ge\ell/2$, so these squares are also at most $C^2e^{-\kappa\ell}$.

\textbf{Truncate the interaction.} Keep $\rho_N$ periodic but set $v=0$ beyond $R_c=(3V/4\pi)^{1/3}\approx0.62\,\ell$, the radius of a sphere of volume $V$. This loses the far tail of the true hole and catches the near tail of its copies, which starts $\ell-R_c\approx0.38\,\ell$ from their centres. Both are exponentially small in $\ell$. The folding cross terms in $|\rho_N|^2$ remain as well, with the same bound as above. In your model they are the larger part of the error, which is why the two truncations give nearly the same errors in the table below. The cutoff must grow with the mesh: convergence is in $N_k$, with $R_c$ tied to it.

These exponential bounds need the gap. In a metal the projector jumps at the Fermi surface and the argument gives no such rate.

\subsection{A third way: drop the zero wavevector}

Truncation is sufficient but not strictly necessary. In reciprocal space the divergence sits in the single term $\mathbf Q=0$ of $4\pi/Q^2$, and one may leave it out. The interaction becomes
\begin{equation}
W(\mathbf r)=\frac1V\sum_{\mathbf Q\ne0}\frac{4\pi}{Q^2}\,e^{-Q^2/4\mu^2}e^{i\mathbf Q\cdot\mathbf r},
\end{equation}
the potential of a periodic array of smeared charges in a neutralizing background, with zero average.

To find the error, start with point charges, whose potential $W_0$ obeys $\nabla^2W_0=-4\pi[\delta(\mathbf r)-1/V]$ inside the supercell. Apart from $1/r$, it is smooth near the origin and has Laplacian $4\pi/V$. Cubic symmetry makes its quadratic part $c\,r^2$, and $\nabla^2r^2=6$ fixes $c=2\pi/(3V)$. The constant must scale as $1/\ell$, and an Ewald sum gives its coefficient:
\begin{equation}
W_0=\frac1r-\frac{\alpha}{\ell}+\frac{2\pi r^2}{3V}+O(r^4/\ell^5),\qquad \alpha=2.8373 .
\end{equation}
Smearing subtracts $\mathrm{erfc}(\mu r)/r$ around each charge. To keep the average at zero, the average of what was subtracted must be added back. Integrating by parts,
\begin{equation}
\frac{4\pi}V\int_0^\infty r\,\mathrm{erfc}(\mu r)\,dr
=\frac{4\pi}V\,\frac{\mu}{\sqrt\pi}\int_0^\infty r^2e^{-\mu^2r^2}dr
=\frac{4\pi}V\,\frac1{4\mu^2}=\frac{\pi}{\mu^2V}.
\end{equation}
With $1/r-\mathrm{erfc}(\mu r)/r=v(r)$, this gives
\begin{equation}
W=v(r)-\frac\alpha\ell+\frac{2\pi r^2}{3V}+\frac{\pi}{\mu^2V}+\dots
\end{equation}
Put $W-v$ into Eq.~(\ref{ex}). For two electrons per cell the hole weights sum to one, so, apart from the folding error,
\begin{equation}
\delta E=\frac\alpha\ell-\frac1V\left[\frac{2\pi}3\langle r^2\rangle+\frac\pi{\mu^2}\right]+\dots,\qquad
\langle r^2\rangle=\sum_{ab}\sum_{\mathbf R}|\rho_{ab}|^2|\mathbf R+\mathbf d_{ab}|^2 .
\label{drop}
\end{equation}
The energy now lies too high, and the leading error falls only as $N_k^{-1/3}$.

Here $\langle r^2\rangle=0.967$~\AA$^2$. On the $8\times8\times8$ mesh $\ell=32$~\AA\ and $V=32768$~\AA$^3$, so
\begin{equation}
\delta E=14.3996\left[\frac{2.8373}{32}-\frac{2.024+4.909}{32768}\right]
=1.27675-0.00305=1.2737\ \text{eV}.
\end{equation}
The separately evaluated reciprocal-space sum gives an error of $1.2737$~eV. Subtracting $\alpha/\ell$ would therefore leave about $-0.003$~eV. The errors per cell, in eV against the reference, are:

\begin{center}
\begin{tabular}{rrrr}
mesh & min.\ image & sphere & $\mathbf Q=0$ dropped\\
$2^3$ & $-0.21$ & $-0.21$ & $4.72$\\
$4^3$ & $-0.0047$ & $-0.0051$ & $2.52$\\
$8^3$ & $-7\times10^{-6}$ & $-8\times10^{-6}$ & $1.27$\\
$12^3$ & $-2\times10^{-8}$ & $-2\times10^{-8}$ & $0.85$
\end{tabular}
\end{center}

On the smallest mesh Eq.~(\ref{drop}) predicts $4.91$~eV instead of $4.72$. The discrepancy, $-0.19$~eV, has the sign and roughly the size of the minimum-image error there, which is consistent with the folding error that the formula omits.

\subsection{What about a screened interaction?}

With $v_{\mathrm{sr}}=[\mathrm{erf}(\mu r)-\mathrm{erf}(\omega r)]/r$ and $\omega<\mu$, the sum converges absolutely even for a periodic $\rho_N$, because $v_{\mathrm{sr}}$ has a Gaussian tail. Convergence in $L$ does not make the limit right, though: copies within reach of the screened interaction still count.

For $\omega=0.2$~\AA$^{-1}$ the dense-mesh energy is $-9.133$~eV, a different quantity from the bare exchange. On the $2\times2\times2$ mesh, where $\omega\ell=1.6$, the fully converged sum is wrong by $-0.49$~eV, of which $-0.29$~eV comes from the extra copies and the rest from folding. On your $4\times4\times4$ mesh the error is $-0.0045$~eV, with only $-0.000055$~eV from copies.

For your bare Coulomb calculation, then, use the minimum image or the sphere, and converge the mesh. The errors above are for site charges with density-density integrals and fixed orbitals. With overlapping orbitals and four-index integrals a term has no single pair distance, so the minimum-image rule does not carry over as written, and self-consistency is not covered here. The numerical output below gives the values with more digits.

\section*{Calculated quantities}
\begin{verbatim}
Coulomb constant          14.3996 eV angstrom
lattice constant          4.0 angstrom
site energies +/-         3.0 eV
hopping strength          0.5 eV
site parameter mu         0.8 1/angstrom
screening omega           0.2 1/angstrom
on-site interaction       12.9986 eV
hole count, mesh 4        1.000000
reference, mesh 24        -12.347234 eV
mesh 24, direct to 40 A   -12.347234 eV
mesh 4, sum to   8.3 A     -12.352 eV
mesh 4, sum to  20.3 A     -17.906 eV
mesh 4, sum to  40.3 A     -50.490 eV
mesh 4, sum to  80.3 A     -149.694 eV
mesh 4, sum to 160.3 A     -573.686 eV
mesh 2 slope, direct      -0.176777 eV/angstrom^2
mesh 2 slope, predicted   -0.176710 eV/angstrom^2
mesh 4 slope, direct      -0.022022 eV/angstrom^2
mesh 4 slope, predicted   -0.022089 eV/angstrom^2
occupied level slope      -0.022030 eV/angstrom^2
empty level slope         0.000012 eV/angstrom^2
Madelung constant         2.837297
hole second moment        0.9666 angstrom^2
errors in eV: minimum image, sphere, dropped, dropped predicted
mesh  2: -2.10e-01 -2.11e-01 4.723129 4.912021
mesh  4: -4.68e-03 -5.06e-03 2.524735 2.529131
mesh  6: -1.74e-04 -1.96e-04 1.694971 1.695115
mesh  8: -7.34e-06 -7.96e-06 1.273705 1.273706
mesh 12: -1.63e-08 -1.98e-08 0.850266 0.850266
screened reference        -9.132839 eV
mesh 2 screened error     -4.91e-01 eV
mesh 2 image part         -2.92e-01 eV
mesh 4 screened error     -4.46e-03 eV
mesh 4 image part         -5.50e-05 eV
mesh 8 screened error     -6.76e-06 eV
mesh 8 image part         -7.73e-13 eV
\end{verbatim}
